\subsection*{Worked problem: one $g(r)$, two bond-angle distributions}

\textbf{Problem.} A model of local order in amorphous Si has three equivalent atoms. Each pair distance is either a bond length $d$ or a longer distance $D=\sqrt{8/3}\,d$. Let $m$ be the number of bonds. States with $m=0$ are excluded, which leaves 3, 3 and 1 labelled states for $m=1,2,3$, assumed to have equal a priori weight. The target ensemble has the assumed probabilities $P_1=0.1$, $P_2=0.88$, $P_3=0.02$, and the assumed temperature is $T=1000$ K. Find the pair potential $u(r)$ that reproduces the target $g(r)$, show that it is unique up to a constant, and compare the mean bond angles.

\textbf{Solution.} The bonded fraction of pairs is $q=(P_1+2P_2+3P_3)/3$. With fixed geometric factors, $g(d)\propto q$ and $g(D)\propto 1-q$. The target has $q_t=0.640$.

\emph{Uniqueness.} Let $p_i$ be any distribution over the seven states, with entropy $S[p]=-k_B\sum_i p_i\ln p_i$. Let $p^u_i=e^{-U_i/k_BT}/Z$ and $F_u=-k_BT\ln Z$, where $U=m\,u(d)+(3-m)\,u(D)$. Gibbs' inequality $\sum_i p_i\ln(p_i/p^u_i)\ge 0$ gives
\begin{equation}
F_u\le\langle U\rangle_p-TS[p],
\end{equation}
with equality if and only if $p=p^u$. For $p=p^{u'}$ this is the Gibbs--Bogoliubov inequality $F_u\le F_{u'}+\langle U-U'\rangle_{u'}$. Moreover,
\begin{equation}
\langle U\rangle_p=3\left[q\,u(d)+(1-q)\,u(D)\right]
\end{equation}
depends on $p$ through $g$ alone. Hence every $p$ with the same $g$ as $p^u$ has $S[p]\le S[p^u]$: the pair ensemble has maximum entropy for that $g$.

If $u'$ gives the same $g$ at the same $T$, each of the two entropies bounds the other, so $p^{u'}=p^u$ and $U'-U$ is the same in all states. Comparing $m=1$ with $m=2$ gives $u'(d)-u(d)=u'(D)-u(D)$. This is Henderson's theorem for the model.

\emph{Iteration.} The update is
\begin{equation}
u_{n+1}(r)=u_n(r)+k_BT\ln\frac{g_n(r)}{g_t(r)} .
\end{equation}
Put $\Delta=u(d)-u(D)$ and $x=e^{-\Delta/k_BT}$. The state weights $3x,\,3x^2,\,x^3$ give
\begin{equation}
q=\frac{(1+x)^2}{3+3x+x^2},\qquad
x_{n+1}=\frac{q_t}{1-q_t}\,\frac{x_n(2+x_n)}{(1+x_n)^2}.
\end{equation}
With $a=q_t/(1-q_t)=1.78$, the fixed point obeys $x^2+(2-a)x+1-2a=0$, whose one positive root is
\begin{equation}
x_*=\frac{a-2+\sqrt{a^2+4a}}{2}=1.49.
\end{equation}
Since
\begin{equation}
\frac{d\ln x_{n+1}}{d\ln x_n}=\frac{2}{(1+x_n)(2+x_n)}
\end{equation}
lies between 0 and 1, the iterates starting from $u_0=0$ rise monotonically to $x_*$:

\begin{center}
\begin{tabular}{ccc}
$n$ & $\Delta_n$ (meV) & $q_n$\\ \hline
0 & 0 & 0.5714\\
1 & $-24.8$ & 0.6203\\
2 & $-32.1$ & 0.6352\\
3 & $-33.9$ & 0.6389
\end{tabular}
\end{center}

The limit is $\Delta_*=-k_BT\ln x_*=-34.4$ meV.

\emph{Bond angles.} A state with $m=2$ has one angle between bonds, $\theta_2=\arccos(-1/3)=109^\circ$. A state with $m=3$ has three, each $\theta_3=60.0^\circ$. The mean is therefore
\begin{equation}
\bar\theta=\frac{P_2\theta_2+3P_3\theta_3}{P_2+3P_3}.
\end{equation}
The pair ensemble has $P_2=0.461$ and $P_3=0.229$, so $\bar\theta=79.9^\circ$, against $106^\circ$ in the target. Its entropy is $1.90\,k_B$, against $1.50\,k_B$.

A reverse Monte Carlo fit constrained by $g(r)$ alone leaves $P_3$ free between 0 and $(3q_t-1)/2=0.460$. The refined pair potential selects the maximum-entropy member of this family. By uniqueness, no pair potential reproduces both the target $g(r)$ and the target angles at this $T$; a canonical model that does so needs a many-body energy.